**Logarithmic derivative and exterior wave for l = 1 square wells**

For u = rR, energy E and angular momentum l, the logarithmic derivative x = u'/u obeys x' + x² = 2(V − E) + l(l+1)/r² in Hartree atomic units, and its value at a radius a fixes the wave outside up to a factor. The program asserts that the three-dimensional kinetic energy of a trial function agrees with its radial form in x and x' at one point for l = 0, 1 and 2. It matches a well 0.18931 hartree deep to one 4 hartree deep at E = 0.5 hartree, and asserts that the integrated waves differ inside a = 2 bohr but coincide outside, with and without a common potential tail. A control well with a different x(a) gives a constant, nonzero Wronskian with the deep-well wave. The phase shift δ computed from x(a) is asserted to agree with the values read from both distant waves, and the output shows 0.18220 rad, modulo π, for all three. Integration of the Riccati equation, continued with y = 1/x across an exterior node, is asserted to agree with direct integration of u. At 0.7 hartree the two wells have different x(a) and different phase shifts, so the match holds at the chosen energy but not at this other one.

## Verification by program

```python
"""
Result under test: for psi = (u(r)/r) Y_lm in a spherical potential V(r),
x = u'/u obeys x' + x^2 = Q, with Q = 2(V - E) + l(l+1)/r^2,
and x at one radius a fixes u(r > a) up to a constant factor.
Hartree atomic units. E: energy; l: angular momentum; k = sqrt(2E).
Model: l = 1 square wells of radius a, with K = sqrt(2(E + depth)) inside.
F and G are the regular and irregular free l = 1 waves; delta: phase shift.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

A_RAD = 2.0
ENERGY = 0.5
OTHER_ENERGY = 0.7
DEEP = 4.0
CONTROL = 1.0


def F(z):
    return np.sin(z) / z - np.cos(z)


def dF(z):
    return np.cos(z) / z - np.sin(z) / z**2 + np.sin(z)


def G(z):
    return np.cos(z) / z + np.sin(z)


def dG(z):
    return -np.sin(z) / z - np.cos(z) / z**2 + np.cos(z)


def well_x(depth, energy, r=A_RAD):
    """Logarithmic derivative inside the well, from the closed form."""
    K = np.sqrt(2 * (energy + depth))
    return K * dF(K * r) / F(K * r)


def free(r):
    return 0.0


def attractive_tail(r):
    return -0.6 * np.exp(-(r - A_RAD))


def march(depth, energy, outer_potential, stop=18.0):
    """Integrate u'' = Q u from near the origin; scale so that u(a) = 1."""
    def inside(r, s):
        return [s[1], (2 * (-depth - energy) + 2 / r**2) * s[0]]

    def outside(r, s):
        return [s[1], (2 * (outer_potential(r) - energy) + 2 / r**2) * s[0]]

    opts = dict(method="DOP853", rtol=1e-11, atol=1e-14, dense_output=True)
    r0 = 1e-3
    inner = solve_ivp(inside, (r0, A_RAD), [r0**2, 2 * r0], **opts)
    edge = inner.y[:, -1]
    outer = solve_ivp(outside, (A_RAD, stop), edge / edge[0], **opts)
    assert inner.success and outer.success
    return (lambda r: inner.sol(r) / edge[0]), outer.sol, edge[1] / edge[0]


def outer_coefficients(x, energy):
    k = np.sqrt(2 * energy)
    z = k * A_RAD
    return (x * G(z) - k * dG(z)) / k, (k * dF(z) - x * F(z)) / k


def phase_from_x(x, energy):
    a_coef, b_coef = outer_coefficients(x, energy)
    return np.arctan(b_coef / a_coef)


def phase_from_wave(wave, energy):
    """Phase shift from wave values at two distant radii."""
    k = np.sqrt(2 * energy)
    radii = np.array([15.0, 16.0])
    z = k * radii
    matrix = np.column_stack([z * spherical_jn(1, z), -z * spherical_yn(1, z)])
    c, s = np.linalg.solve(matrix, wave(radii)[0])
    return np.arctan(s / c)


# Three-dimensional kinetic energy of a trial function that is no eigenstate,
# compared with the radial expression in x and x'.
X, Y, Z = sp.symbols("X Y Z", real=True)
s = sp.symbols("s", positive=True)
radius = sp.sqrt(X**2 + Y**2 + Z**2)
trial = s**2 * (5 - s) * sp.exp(-s**2 / 4)
log_der = sp.diff(trial, s) / trial
point = {X: sp.Rational(7, 10), Y: sp.Rational(2, 5), Z: sp.Rational(11, 10)}
r_point = radius.subs(point)
kinetic_error = 0.0
for l, harmonic in [(0, sp.Integer(1)), (1, Z), (2, X * Y)]:
    psi = harmonic * trial.subs(s, radius) / radius**(l + 1)
    laplacian = sum(sp.diff(psi, q, 2) for q in (X, Y, Z))
    direct = float(sp.N((-laplacian / (2 * psi)).subs(point), 25))
    radial = (l * (l + 1) / s**2 - sp.diff(log_der, s) - log_der**2) / 2
    reduced = float(sp.N(radial.subs(s, r_point), 25))
    kinetic_error = max(kinetic_error, abs(direct - reduced))
assert kinetic_error < 1e-10

# Matching of a shallow, nodeless well to the deep one.
x_deep = well_x(DEEP, ENERGY)
shallow = brentq(lambda d: well_x(d, ENERGY) - x_deep, 0.0, 1.0, xtol=1e-14)
K_deep = np.sqrt(2 * (ENERGY + DEEP))
K_shallow = np.sqrt(2 * (ENERGY + shallow))
deep_in, deep_out, x_deep_num = march(DEEP, ENERGY, free)
shal_in, shal_out, x_shal_num = march(shallow, ENERGY, free)
assert abs(x_deep_num - x_deep) < 1e-7
assert abs(x_shal_num - x_deep) < 1e-7

# Inner nodes, pole of x, and behaviour near the origin.
inner_grid = np.linspace(0.01, A_RAD, 2000)
nodes_deep = int(np.sum(np.diff(np.sign(deep_in(inner_grid)[0])) != 0))
nodes_shal = int(np.sum(np.diff(np.sign(shal_in(inner_grid)[0])) != 0))
assert nodes_deep == 1 and nodes_shal == 0
inner_node = brentq(lambda r: deep_in(r)[0], 1.2, 1.8)
pole_product = 1e-3 * well_x(DEEP, ENERGY, inner_node + 1e-3)
origin_product = 0.01 * well_x(DEEP, ENERGY, 0.01)
assert abs(pole_product - 1) < 1e-4
assert abs(origin_product - 2) < 1e-3

# Terms of the Riccati equation at r = 1, from the integrated wave.
def x_inside(r):
    u, du = deep_in(r)
    return du / u


h = 1e-3
x_one = x_inside(1.0)
dx_one = (x_inside(1 + h) - x_inside(1 - h)) / (2 * h)
Q_one = 2 * (-DEEP - ENERGY) + 2.0
# The central difference has an error of order h^2 times x'''.
assert abs(dx_one + x_one**2 - Q_one) < 1e-3

# Equal x(a): equal exteriors, without and with a common potential tail.
grid = np.linspace(A_RAD, 12.0, 400)
gap_free = np.max(np.abs(deep_out(grid)[0] - shal_out(grid)[0]))
deep_tail = march(DEEP, ENERGY, attractive_tail)[1]
shal_tail = march(shallow, ENERGY, attractive_tail)[1]
gap_tail = np.max(np.abs(deep_tail(grid)[0] - shal_tail(grid)[0]))
tail_effect = np.max(np.abs(deep_tail(grid)[0] - deep_out(grid)[0]))
assert gap_free < 1e-6 and gap_tail < 1e-6
assert tail_effect > 0.1
inner_gap = abs(deep_in(1.0)[0] - shal_in(1.0)[0])
assert inner_gap > 0.1

# Different x(a): constant nonzero Wronskian, hence different exteriors.
x_control = well_x(CONTROL, ENERGY)
control_tail = march(CONTROL, ENERGY, attractive_tail)[1]
u1, du1 = deep_tail(grid)
u2, du2 = control_tail(grid)
wronskian = u1 * du2 - u2 * du1
assert np.max(np.abs(wronskian - (x_control - x_deep))) < 1e-6
assert abs(x_control - x_deep) > 0.1

# Closed exterior wave and phase shift from x(a) alone.
k = np.sqrt(2 * ENERGY)
coef_F, coef_G = outer_coefficients(x_deep, ENERGY)
closed_wave = coef_F * F(k * grid) + coef_G * G(k * grid)
assert np.max(np.abs(closed_wave - deep_out(grid)[0])) < 1e-6
delta = phase_from_x(x_deep, ENERGY)
delta_deep = phase_from_wave(deep_out, ENERGY)
delta_shal = phase_from_wave(shal_out, ENERGY)
assert abs(delta - delta_deep) < 1e-6
assert abs(delta - delta_shal) < 1e-6

# Riccati integration to r = 3, then its reciprocal across a node to r = 5.
def Q_free(r):
    return -2 * ENERGY + 2 / r**2


ric = solve_ivp(lambda r, v: [Q_free(r) - v[0]**2, v[0]], (A_RAD, 3.0),
                [x_deep, 0.0], rtol=1e-10, atol=1e-12)
x_three = ric.y[0, -1]
growth = np.exp(ric.y[1, -1])
rec = solve_ivp(lambda r, y: [1 - Q_free(r) * y[0]**2], (3.0, 5.0),
                [1 / x_three], rtol=1e-10, atol=1e-12)
y_five = rec.y[0, -1]
u3, du3 = deep_out(3.0)
u5, du5 = deep_out(5.0)
outer_node = brentq(lambda r: deep_out(r)[0], 3.0, 5.0)
assert abs(x_three - du3 / u3) < 1e-6
assert abs(growth - u3) < 1e-6
assert abs(y_five - u5 / du5) < 1e-6

# The match made at one energy is lost at another.
_, deep_other, xd_other = march(DEEP, OTHER_ENERGY, free)
_, shal_other, xs_other = march(shallow, OTHER_ENERGY, free)
assert abs(xd_other - well_x(DEEP, OTHER_ENERGY)) < 1e-7
assert abs(xs_other - well_x(shallow, OTHER_ENERGY)) < 1e-7
dd_other = phase_from_wave(deep_other, OTHER_ENERGY)
ds_other = phase_from_wave(shal_other, OTHER_ENERGY)
assert abs(dd_other - phase_from_x(xd_other, OTHER_ENERGY)) < 1e-6
assert abs(ds_other - phase_from_x(xs_other, OTHER_ENERGY)) < 1e-6
assert abs(xd_other - xs_other) > 0.05
assert abs(dd_other - ds_other) > 0.01

bohr_in_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"3D vs radial kinetic energy, max gap: {kinetic_error:.1e} hartree")
print(f"well radius a: {A_RAD:.1f} bohr")
print(f"energy E: {ENERGY:.1f} hartree; k: {k:.4f} 1/bohr")
print(f"deep well depth: {DEEP:.1f} hartree; K: {K_deep:.4f} 1/bohr")
print(f"F(Ka), deep: {F(K_deep * A_RAD):.5f} (no unit)")
print(f"dF/dz(Ka), deep: {dF(K_deep * A_RAD):.5f} (no unit)")
print(f"x(a), deep: {x_deep:.5f} 1/bohr")
print(f"x(a), deep: {x_deep / bohr_in_angstrom:.5f} 1/angstrom")
print(f"matched shallow depth: {shallow:.5f} hartree")
print(f"K, shallow: {K_shallow:.5f} 1/bohr")
print(f"x(a), shallow, integrated: {x_shal_num:.5f} 1/bohr")
print(f"inner nodes, deep and shallow: {nodes_deep}, {nodes_shal}")
print(f"inner node r0, deep: {inner_node:.5f} bohr")
print(f"(r-r0)x at r-r0 = 0.001 bohr: {pole_product:.6f} (no unit)")
print(f"r x at r = 0.01 bohr: {origin_product:.5f} (no unit)")
print(f"x at r = 1 bohr, deep: {x_one:.4f} 1/bohr")
print(f"x' at r = 1 bohr, deep: {dx_one:.4f} 1/bohr^2")
print(f"x^2 at r = 1 bohr, deep: {x_one**2:.4f} 1/bohr^2")
print(f"x' + x^2 at r = 1 bohr: {dx_one + x_one**2:.4f} 1/bohr^2")
print(f"Q at r = 1 bohr: {Q_one:.4f} 1/bohr^2")
print("u(r)/u(a), no unit: r in bohr, deep, shallow")
for r in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 6.0, 8.0):
    waves = (deep_in, shal_in) if r <= A_RAD else (deep_out, shal_out)
    print(f"  {r:.1f}  {waves[0](r)[0]:9.5f}  {waves[1](r)[0]:9.5f}")
print(f"max exterior gap to 12 bohr, free: {gap_free:.1e} (no unit)")
print(f"max exterior gap to 12 bohr, tail: {gap_tail:.1e} (no unit)")
print(f"max change of u/u(a) made by tail: {tail_effect:.3f} (no unit)")
print(f"control depth: {CONTROL:.1f} hartree; x(a): {x_control:.5f} 1/bohr")
print(f"control Wronskian at 2 bohr: {wronskian[0]:.5f} 1/bohr")
print(f"control Wronskian at 12 bohr: {wronskian[-1]:.5f} 1/bohr")
print(f"F(ka), dF/dz(ka): {F(k*A_RAD):.5f}, {dF(k*A_RAD):.5f} (no unit)")
print(f"G(ka), dG/dz(ka): {G(k*A_RAD):.5f}, {dG(k*A_RAD):.5f} (no unit)")
print(f"exterior coefficients A, B: {coef_F:.5f}, {coef_G:.5f} (no unit)")
print(f"delta from x(a), modulo pi: {delta:.5f} rad")
print(f"delta from distant wave, deep: {delta_deep:.5f} rad")
print(f"delta from distant wave, shallow: {delta_shal:.5f} rad")
print(f"Riccati x at 3 bohr: {x_three:.5f} 1/bohr")
print(f"exp(integral of x, 2 to 3 bohr): {growth:.5f} (no unit)")
print(f"first exterior node: {outer_node:.5f} bohr")
print(f"y = 1/x at 5 bohr, past node: {y_five:.5f} bohr")
print(f"other energy: {OTHER_ENERGY:.1f} hartree")
print(f"x(a) there, deep: {xd_other:.5f} 1/bohr")
print(f"x(a) there, shallow: {xs_other:.5f} 1/bohr")
print(f"delta there, deep, modulo pi: {dd_other:.5f} rad")
print(f"delta there, shallow, modulo pi: {ds_other:.5f} rad")
print("verified")
```

Printed output:

```
3D vs radial kinetic energy, max gap: 0.0e+00 hartree
well radius a: 2.0 bohr
energy E: 0.5 hartree; k: 1.0000 1/bohr
deep well depth: 4.0 hartree; K: 3.0000 1/bohr
F(Ka), deep: -1.00674 (no unit)
dF/dz(Ka), deep: -0.11163 (no unit)
x(a), deep: 0.33263 1/bohr
x(a), deep: 0.62859 1/angstrom
matched shallow depth: 0.18931 hartree
K, shallow: 1.17414 1/bohr
x(a), shallow, integrated: 0.33263 1/bohr
inner nodes, deep and shallow: 1, 0
inner node r0, deep: 1.49780 bohr
(r-r0)x at r-r0 = 0.001 bohr: 0.999997 (no unit)
r x at r = 0.01 bohr: 1.99982 (no unit)
x at r = 1 bohr, deep: -0.5918 1/bohr
x' at r = 1 bohr, deep: -7.3502 1/bohr^2
x^2 at r = 1 bohr, deep: 0.3502 1/bohr^2
x' + x^2 at r = 1 bohr: -7.0000 1/bohr^2
Q at r = 1 bohr: -7.0000 1/bohr^2
u(r)/u(a), no unit: r in bohr, deep, shallow
  0.5   -0.59028    0.11042
  1.0   -1.03009    0.39725
  1.5    0.00639    0.74310
  2.0    1.00000    1.00000
  3.0    1.00224    1.00224
  4.0    0.29491    0.29491
  6.0   -1.02875   -1.02875
  8.0    0.44810    0.44810
max exterior gap to 12 bohr, free: 1.0e-11 (no unit)
max exterior gap to 12 bohr, tail: 7.8e-12 (no unit)
max change of u/u(a) made by tail: 0.880 (no unit)
control depth: 1.0 hartree; x(a): -1.14061 1/bohr
control Wronskian at 2 bohr: -1.47324 1/bohr
control Wronskian at 12 bohr: -1.47324 1/bohr
F(ka), dF/dz(ka): 0.87080, 0.47390 (no unit)
G(ka), dG/dz(ka): 0.70122, -0.76676 (no unit)
exterior coefficients A, B: 1.00001, 0.18424 (no unit)
delta from x(a), modulo pi: 0.18220 rad
delta from distant wave, deep: 0.18220 rad
delta from distant wave, shallow: 0.18220 rad
Riccati x at 3 bohr: -0.37452 1/bohr
exp(integral of x, 2 to 3 bohr): 1.00224 (no unit)
first exterior node: 4.30179 bohr
y = 1/x at 5 bohr, past node: 0.82442 bohr
other energy: 0.7 hartree
x(a) there, deep: -0.04389 1/bohr
x(a) there, shallow: 0.07416 1/bohr
delta there, deep, modulo pi: 0.34361 rad
delta there, shallow, modulo pi: 0.22711 rad
verified
```
